# Iron–Iron Exchange Carried by a Polarizable Platinum Moment: verification in Python

```python
# RESULT UNDER TEST
# A platinum moment m with energy m^2/(2 chi) - m.(J1 S1 + J2 S2), relaxed for
# given iron directions S1, S2, leaves the iron-iron term -chi J1 J2 S1.S2.
#   m    platinum moment in Bohr magnetons (treated as a pure number)
#   chi  platinum susceptibility, 1/eV;  J, J1, J2  iron-platinum couplings, eV
#   S1, S2  unit vectors;  exchange convention: -J_extra S1.S2, each pair once
# The value of chi is the uniform response of a semi-elliptic d band with a
# Stoner term, all platinum atoms polarized alike:
#   chi = 2 N/(1 - I N), N = density of states per spin at the Fermi level.
# Using it for one platinum atom beside two irons is a model assumption: the
# single-atom response of the same band is about 1.6, not 2.9, per eV.
# The elimination itself holds for any positive chi.
import itertools
import numpy as np
from scipy.constants import physical_constants, e as e_charge
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

kB = physical_constants["Boltzmann constant in eV/K"][0]

# ---- inputs (round model values in the regime of L1_0 FePt) ----
half_width = 3.0        # eV
holes = 1.0             # d holes per Pt
stoner = 0.6            # eV
J = 0.015               # eV, iron-platinum coupling
T_use = 300.0           # K
aniso_energy = 1.0e-3   # eV per formula unit, rough
K_pt = 0.010            # eV, assumed Pt-Pt coupling
T_curie_rough = 750.0   # K, rough
iron_moment = 3.0       # Bohr magnetons, rough
n_spin = (10.0 - holes) / 2


# ---- platinum band ----
def filling(x):
    """Electrons per spin with band filled up to energy x*half_width."""
    return 5 * (0.5 + (x * np.sqrt(1 - x * x) + np.arcsin(x)) / np.pi)


def fermi_x(n):
    return brentq(lambda x: filling(x) - n, -1, 1, xtol=1e-15, rtol=1e-14)


def spin_band_energy(n):
    x = fermi_x(n)
    return -10 * half_width / (3 * np.pi) * (1 - x * x) ** 1.5


def dos(energy):
    x = energy / half_width
    return 10 / (np.pi * half_width) * np.sqrt(max(0.0, 1 - x * x))


E_ref = 2 * spin_band_energy(n_spin)


def cost(m):
    """Energy per atom to give every platinum the moment m, from band filling."""
    return (spin_band_energy(n_spin + m / 2) + spin_band_energy(n_spin - m / 2)
            - E_ref - stoner * m * m / 4)


def relax_band(h):
    """Minimum of cost(m) - h m; returns energy and moment."""
    r = minimize_scalar(lambda m: cost(m) - h * m, bounds=(-0.99, 0.99),
                        method="bounded", options={"xatol": 1e-10})
    return r.fun, r.x


xF = fermi_x(n_spin)
EF = xF * half_width
assert abs(quad(dos, -half_width, EF)[0] - n_spin) < 1e-6
assert abs(quad(lambda E: E * dos(E), -half_width, EF)[0] - E_ref / 2) < 1e-6

N = dos(EF)
chi = 2 * N / (1 - stoner * N)
assert stoner * N < 1
step = 0.01
assert abs(2 * cost(step) / step**2 * chi - 1) < 1e-4

# quartic coefficient of the cost, b m^4/4
root = np.sqrt(1 - xF**2)
amp = 10 / (np.pi * half_width)
N1 = -amp * xF / (half_width * root)
N2 = -amp / (half_width**2 * root**3)
b = (3 * N1**2 - N * N2) / (48 * N**5)
step = 0.05
b_numeric = 4 * (cost(step) - step**2 / (2 * chi)) / step**4
assert abs(b_numeric / b - 1) < 0.02


# ---- elimination by numerical relaxation of vector moments ----
def relaxed(energy, size):
    return minimize(energy, np.full(size, 0.1), method="BFGS",
                    options={"gtol": 1e-8}).fun


def four_state(energy_of_signs):
    """Exchange J in -J s1 s2 from the four sign combinations."""
    f = energy_of_signs
    return -(f(1, 1) + f(-1, -1) - f(1, -1) - f(-1, 1)) / 4


def linear_pair_energy(s1, s2, c, j1, j2, k=0.0):
    h = j1 * s1 + j2 * s2
    return relaxed(lambda m: m @ m / (2 * c) - k * m[2] ** 2 - m @ h, 3)


rng = np.random.default_rng(4)
u, v = rng.normal(size=(2, 3))
u, v = u / np.linalg.norm(u), v / np.linalg.norm(v)
for j1, j2 in [(0.3, 0.5), (0.3, -0.5), (-0.4, -0.4)]:
    found = four_state(lambda a, d: linear_pair_energy(a * u, d * v, 2.0, j1, j2))
    assert abs(found - 2.0 * j1 * j2 * (u @ v)) < 1e-7

# ---- two irons on the full band energy, several angles ----
J_extra = chi * J**2
for angle in np.linspace(0, np.pi, 7):
    E_full = relax_band(2 * J * np.cos(angle / 2))[0]
    assert abs(E_full + J_extra * (1 + np.cos(angle))) < 3e-3 * J_extra
E_pair, m_pair = relax_band(2 * J)
J_band = (relax_band(0.0)[0] - E_pair) / 2
coupling_part = -2 * J * m_pair
cost_part = cost(m_pair)
assert abs(cost_part / abs(coupling_part) - 0.5) < 2e-3


# ---- thermal elimination: classical integral over m with measure d^3m ----
def thermal_exchange(T, energy, m_max):
    beta = 1 / (kB * T)
    t, w = np.polynomial.legendre.leggauss(120)
    m, w = m_max * (t + 1) / 2, w * m_max / 2
    weight = w * m**2 * np.exp(-beta * np.array([energy(q) for q in m]))
    y = beta * 2 * J * m
    return np.log(np.sum(weight * np.sinh(y) / y) / np.sum(weight)) / (2 * beta)


for T in (100.0, 300.0, 600.0):
    J_T = thermal_exchange(T, lambda q: q * q / (2 * chi),
                           12 * np.sqrt(chi * kB * T))
    assert abs(J_T / J_extra - 1) < 1e-6
J_thermal = thermal_exchange(T_use, cost, 0.999999)
m_rms = np.sqrt(3 * chi * kB * T_use)

# ---- L1_0 lattice: eight irons around each platinum ----
L = 4
S = rng.normal(size=(L, L, L, 3))
S /= np.linalg.norm(S, axis=-1, keepdims=True)
around_pt = sum(np.roll(S, c, axis=(0, 1, 2))
                for c in itertools.product((0, 1), repeat=3))
E_definition = -0.5 * chi * J**2 * np.sum(around_pt**2)
E_pairs = -0.5 * J_extra * 8 * L**3
shared_sum = 0
for d in itertools.product((-1, 0, 1), repeat=3):
    if d != (0, 0, 0):
        shared = 2 ** d.count(0)
        shared_sum += shared
        E_pairs -= 0.5 * J_extra * shared * np.sum(S * np.roll(S, d, axis=(0, 1, 2)))
assert abs(E_definition - E_pairs) < 1e-10
J0 = shared_sum * J_extra
T_part = J0 / (3 * kB)


def mean_field_gain(T, M=0.05):
    y = J0 * M / (kB * T)
    return 1 / np.tanh(y) - 1 / y - M


assert mean_field_gain(0.98 * T_part) > 0 > mean_field_gain(1.02 * T_part)

# ---- nonlinearity with eight aligned irons ----
h8 = 8 * J
m8_linear = chi * h8
E8, m8 = relax_band(h8)
tilt = 0.02


def tilted(a, d):
    hx = J * np.sin(tilt) * (a + d)
    hz = J * (6 + 2 * np.cos(tilt))
    return relax_band(np.hypot(hx, hz))[0]


J_transverse = four_state(tilted) / np.sin(tilt) ** 2
assert abs(J_transverse / (J**2 * m8 / h8) - 1) < 2e-3

# ---- platinum anisotropy -k m_z^2 ----
chi_z = chi + 2 * aniso_energy / h8**2
k_pt = (1 / chi - 1 / chi_z) / 2
axis_x, axis_z = np.eye(3)[0], np.eye(3)[2]
Jx, Jz = [four_state(lambda a, d: linear_pair_energy(a * ax, d * ax, chi, J, J, k_pt))
          for ax in (axis_x, axis_z)]
assert abs(Jx / J_extra - 1) < 1e-4
assert abs(Jz / (J_extra / (1 - 2 * k_pt * chi)) - 1) < 1e-4

# ---- platinum-platinum coupling ----
# These formulas need chi of a single atom with K_pt left out. The uniform-band
# chi already contains platinum-platinum coupling, so inserting it here counts
# that coupling twice; the numbers only illustrate the formulas.
J_two_pt = J**2 * K_pt * chi**2 / (1 - (K_pt * chi) ** 2)
found = four_state(lambda a, d: relaxed(
    lambda m: m @ m / (2 * chi) - K_pt * m[0] * m[1] - J * (a * m[0] + d * m[1]), 2))
assert abs(found / J_two_pt - 1) < 1e-3
layer = np.zeros((4, 4))
for _ in range(200):
    neighbours = sum(np.roll(layer, s, axis=ax) for s in (1, -1) for ax in (0, 1))
    layer = chi * (h8 + K_pt * neighbours)
enhancement = 1 / (1 - 4 * K_pt * chi)
assert np.allclose(layer, m8_linear * enhancement, rtol=1e-10)

# ---- retardation: energy-scale comparison only ----
precession = 2 * 3 * kB * T_curie_rough / iron_moment

print(f"Pt d-band half-width: {half_width:.1f} eV")
print(f"Pt d holes: {holes:.1f} per atom")
print(f"Stoner parameter I: {stoner:.2f} eV")
print(f"Fe-Pt coupling J: {1e3*J:.1f} meV")
print(f"Fermi level from band centre: {EF:.4f} eV")
print(f"density of states N per spin: {N:.4f} 1/eV")
print(f"Stoner product I*N: {stoner*N:.4f}")
print(f"susceptibility chi: {chi:.4f} 1/eV")
print(f"stiffness 1/chi: {1/chi:.4f} eV")
print(f"extra exchange chi*J^2: {1e3*J_extra:.4f} meV")
print(f"extra exchange chi*J^2: {J_extra*e_charge:.3e} J")
print(f"same from full band energy: {1e3*J_band:.4f} meV")
print(f"Pt moment, 2 aligned Fe, linear: {2*chi*J:.4f} mu_B")
print(f"Pt moment, 2 aligned Fe, band: {m_pair:.4f} mu_B")
print(f"aligned pair, coupling energy: {1e3*coupling_part:.4f} meV")
print(f"aligned pair, polarization cost: {1e3*cost_part:.4f} meV")
print(f"aligned pair, net energy: {1e3*E_pair:.4f} meV")
print(f"sum of shared-Pt counts: {shared_sum}")
print(f"lattice sum J0: {1e3*J0:.2f} meV")
print(f"mean-field Curie contribution: {T_part:.1f} K")
print(f"field of 8 aligned Fe: {1e3*h8:.1f} meV")
print(f"Pt moment, 8 aligned Fe, linear: {m8_linear:.4f} mu_B")
print(f"Pt moment, 8 aligned Fe, band: {m8:.4f} mu_B")
print(f"Pt polarization energy, linear: {-1e3*chi*h8**2/2:.2f} meV")
print(f"Pt polarization energy, band: {1e3*E8:.2f} meV")
print(f"quartic coefficient b: {b:.4f} eV")
print(f"pair nonlinearity: {100*(J_band/J_extra-1):.3f} %")
print(f"8-Fe moment nonlinearity: {100*(m8/m8_linear-1):.2f} %")
print(f"transverse exchange, 8 Fe: {1e3*J_transverse:.4f} meV")
print(f"temperature of use: {T_use:.0f} K")
print(f"thermal rms Pt moment, linear: {m_rms:.3f} mu_B")
print(f"thermal exchange, full band: {1e3*J_thermal:.4f} meV")
print(f"thermal change: {100*(J_thermal/J_extra-1):.2f} %")
print(f"rough anisotropy input: {1e3*aniso_energy:.1f} meV per f.u.")
print(f"Pt anisotropy constant k: {1e3*k_pt:.2f} meV")
print(f"exchange along x: {1e3*Jx:.4f} meV")
print(f"exchange along z: {1e3*Jz:.4f} meV")
print(f"exchange anisotropy: {100*(Jz/Jx-1):.2f} %")
print(f"assumed Pt-Pt coupling K: {1e3*K_pt:.1f} meV")
print(f"exchange through two Pt: {1e3*J_two_pt:.4f} meV")
print(f"uniform enhancement if chi were a single-atom response: {enhancement:.4f}")
print(f"rough Curie temperature input: {T_curie_rough:.0f} K")
print(f"rough Fe moment input: {iron_moment:.1f} mu_B")
print(f"Fe precession energy: {1e3*precession:.1f} meV")
print(f"precession energy times chi: {precession*chi:.3f}")
print("every check passed")
```

Printed output:

```
Pt d-band half-width: 3.0 eV
Pt d holes: 1.0 per atom
Stoner parameter I: 0.60 eV
Fe-Pt coupling J: 15.0 meV
Fermi level from band centre: 2.0611 eV
density of states N per spin: 0.7710 1/eV
Stoner product I*N: 0.4626
susceptibility chi: 2.8691 1/eV
stiffness 1/chi: 0.3485 eV
extra exchange chi*J^2: 0.6455 meV
extra exchange chi*J^2: 1.034e-22 J
same from full band energy: 0.6452 meV
Pt moment, 2 aligned Fe, linear: 0.0861 mu_B
Pt moment, 2 aligned Fe, band: 0.0860 mu_B
aligned pair, coupling energy: -2.5798 meV
aligned pair, polarization cost: 1.2893 meV
aligned pair, net energy: -1.2905 meV
sum of shared-Pt counts: 56
lattice sum J0: 36.15 meV
mean-field Curie contribution: 139.8 K
field of 8 aligned Fe: 120.0 meV
Pt moment, 8 aligned Fe, linear: 0.3443 mu_B
Pt moment, 8 aligned Fe, band: 0.3392 mu_B
Pt polarization energy, linear: -20.66 meV
Pt polarization energy, band: -20.50 meV
quartic coefficient b: 0.0438 eV
pair nonlinearity: -0.047 %
8-Fe moment nonlinearity: -1.49 %
transverse exchange, 8 Fe: 0.6359 meV
temperature of use: 300 K
thermal rms Pt moment, linear: 0.472 mu_B
thermal exchange, full band: 0.6068 meV
thermal change: -6.00 %
rough anisotropy input: 1.0 meV per f.u.
Pt anisotropy constant k: 8.05 meV
exchange along x: 0.6455 meV
exchange along z: 0.6768 meV
exchange anisotropy: 4.84 %
assumed Pt-Pt coupling K: 10.0 meV
exchange through two Pt: 0.0185 meV
uniform enhancement if chi were a single-atom response: 1.1296
rough Curie temperature input: 750 K
rough Fe moment input: 3.0 mu_B
Fe precession energy: 129.3 meV
precession energy times chi: 0.371
every check passed
```
